# Film permittivity and interlayer EOT from a thickness series

## Problem

Five capacitors have a hafnium oxide film on a thin oxide interlayer on silicon. They differ in the film thickness $t$. The equivalent oxide thickness (EOT) of a stack is the thickness of SiO$_2$, with relative permittivity 3.9 by convention, that has the same capacitance per area. The values below were chosen for this exercise and are not measured data.

| $t$ (nm) | EOT (nm) |
|---|---|
| 2.0 | 1.08 |
| 3.0 | 1.30 |
| 4.0 | 1.48 |
| 5.0 | 1.71 |
| 6.0 | 1.89 |

Assume planar layers without charge inside the dielectric, a film permittivity $k$ independent of $t$, and the same interlayer in every sample. The EOT values are taken as already corrected for the depth of the charge in the silicon and for depletion of the gate.

(a) Show that EOT is linear in $t$, and find $k$ and the interlayer EOT by least squares.

(b) Every reported thickness is too large by 0.20 nm. Correct both parameters. Repeat for reported thicknesses that are all too large by 3%.

(c) The thickest film alone is reported a further 0.20 nm too thick. How do the fitted parameters move?

(d) The thickness errors are instead independent, with zero mean and standard deviation 0.10 nm. Find the standard deviations of both parameters and their correlation. Is there also a systematic shift?

(e) How should the scatter about the line be used, and which neglected effects could matter more than these errors?

## Solution

### (a) The line and its two parameters

With no charge between the electrodes, Gauss's law makes the displacement $D$ the same in every layer. Layer $i$, of thickness $d_i$ and permittivity $k_i$, has field $D/(\epsilon_0k_i)$. The voltages add:

$$V=\frac{D}{\epsilon_0}\sum_i\frac{d_i}{k_i}.$$

The capacitance per area is $C=D/V$, and by definition $\mathrm{EOT}=3.9\,\epsilon_0/C$. Therefore

$$\mathrm{EOT}=3.9\sum_i\frac{d_i}{k_i}=b+mt,\qquad m=\frac{3.9}{k}.$$

Here $b$ is the sum over all layers other than the film, which under the stated assumptions is the interlayer EOT.

Write $E_j$ for the EOT of sample $j$, $\bar E$ for the mean EOT, $T$ for the mean thickness and $n=5$ for the number of films. Least squares minimises

$$Q=\sum_j(E_j-b-mt_j)^2.$$

Setting $\partial Q/\partial b=0$ gives $\sum_j(E_j-b-mt_j)=0$, so $b=\bar E-mT$. Put this back and define $d_j=t_j-T$:

$$Q=\sum_j(E_j-\bar E-md_j)^2.$$

Setting $\partial Q/\partial m=0$ gives $\sum_jd_j(E_j-\bar E-md_j)=0$. Since $\sum_jd_j=0$, the term with $\bar E$ vanishes, and

$$m=\frac{1}{S}\sum_jd_jE_j,\qquad S=\sum_jd_j^2.$$

For the data, $T=4.0$ nm, $\bar E=1.492$ nm, and the $d_j$ are $-2,-1,0,1,2$ nm. Thus $S=4+1+0+1+4=10$ nm$^2$ and

$$\sum_jd_jE_j=-2(1.08)-1.30+1.71+2(1.89)=2.03\ \mathrm{nm^2}.$$

Hence

$$m=0.203,\qquad k=\frac{3.9}{0.203}=19.2,$$
$$b=1.492-0.203\times4.0=0.680\ \mathrm{nm}.$$

The fit gives the interlayer's EOT, not its physical thickness. The latter is $bk_\mathrm{IL}/3.9$: 0.68 nm if the interlayer permittivity $k_\mathrm{IL}$ is 3.9, but 0.87 nm if it is 5.0. A thickness series cannot decide between these cases.

### (b) Errors common to all films

Define an error as reported minus true thickness. For a common offset $\delta$, the true thicknesses are $t_j-\delta$. Their mean is $T-\delta$, so the differences $d_j$ do not change, and neither do $S$, $m$ and $k$. The corrected intercept is

$$b'=\bar E-m(T-\delta)=b+m\delta.$$

With $\delta=0.20$ nm, $m\delta=0.0406$ nm. The corrected interlayer EOT is 0.721 nm, and $k$ stays at 19.2. The original intercept was too low: moving the points towards smaller $t$ at fixed EOT raises the line at $t=0$.

For a common scale error $s$, the true thicknesses are $t_j/(1+s)$. Each $d_j$ is divided by $1+s$, and $S$ by $(1+s)^2$, so the corrected parameters are

$$m'=(1+s)m,\qquad k'=\frac{k}{1+s},$$
$$b'=\bar E-(1+s)m\frac{T}{1+s}=b.$$

For $s=0.03$, the corrected permittivity is $19.21/1.03=18.65$. The original value was too high by 0.56, while the interlayer EOT remains 0.680 nm.

In both cases the fitted EOT of each sample is unchanged: $b'+m(t_j-\delta)=b+mt_j$ for the offset, and $b+(1+s)mt_j/(1+s)=b+mt_j$ for the scale error. The residuals are therefore unchanged too. A good straight line is no evidence against either error; the thickness scale and its zero need a separate calibration.

### (c) An error in one film

Now let one reported thickness $t_j$ vary while all EOT values stay fixed. Write $m=P/S$, with

$$P=\sum_id_iE_i=\sum_it_i(E_i-\bar E),\qquad S=\sum_it_i^2-nT^2.$$

Because $\partial T/\partial t_j=1/n$, the derivatives are

$$\frac{\partial P}{\partial t_j}=E_j-\bar E,\qquad \frac{\partial S}{\partial t_j}=2t_j-2T=2d_j.$$

The residual is $r_j=E_j-b-mt_j$, so $E_j-\bar E=md_j+r_j$. The quotient rule then gives

$$\frac{\partial m}{\partial t_j}=\frac{1}{S}\frac{\partial P}{\partial t_j}-\frac{P}{S^2}\frac{\partial S}{\partial t_j}=\frac{md_j+r_j-2md_j}{S}=\frac{r_j-md_j}{S}.$$

From $b=\bar E-mT$ and $k=3.9/m$,

$$\frac{\partial b}{\partial t_j}=-\frac mn-T\frac{\partial m}{\partial t_j},\qquad \frac{\partial k}{\partial t_j}=-\frac km\frac{\partial m}{\partial t_j}.$$

For the film at 6.0 nm, $d_j=2$ nm and $r_j=-0.008$ nm. Thus

$$\frac{\partial m}{\partial t_j}=\frac{-0.008-0.406}{10}=-0.0414\ \mathrm{nm^{-1}},$$
$$\frac{\partial k}{\partial t_j}=3.92\ \mathrm{nm^{-1}},\qquad \frac{\partial b}{\partial t_j}=-0.0406+0.1656=0.125.$$

An error of 0.20 nm therefore moves $k$ by $+0.78$, to 20.00, and $b$ by $+0.025$ nm, to 0.705 nm. Refitting with 6.2 nm in place of 6.0 nm gives $k=20.03$ and $b=0.705$ nm, so the linear estimate is adequate here.

The direction is easy to picture. Moving the last point to the right flattens the line: a smaller slope means a larger $k$, and for this film the flattening outweighs the small shift of the mean thickness, so the line meets the EOT axis higher up. Moving the first point to the right steepens the line and lowers both parameters. The middle film has $d_j=0$, so to first order it affects $k$ through its small residual alone, by $0.11$ per nm. That term is so small that the second order overtakes it: an error $u$ raises $S$ by $u^2(1-1/n)$, which for $u=\pm0.20$ nm raises $k$ by 0.06 whatever the sign of $u$, against $\pm0.02$ from the residual.

The derivatives also contain the result for a common offset. Since $\sum_jr_j=\sum_jd_j=0$, the derivatives of $m$ sum to zero and those of $b$ sum to $-m$, as found in (b).

### (d) Independent errors

Let the errors $u_j$ be independent, with zero mean and standard deviation $\sigma$. To first order,

$$\delta m=\frac1S\sum_j(r_j-md_j)u_j.$$

The variances of independent terms add:

$$\mathrm{Var}(m)=\frac{\sigma^2}{S^2}\sum_j(r_j-md_j)^2=\frac{\sigma^2}{S^2}\left(m^2S+\sum_jr_j^2\right).$$

The cross term is absent because the least-squares condition for $m$ is $\sum_jd_jr_j=0$. The sum of squared residuals is $5.9\times10^{-4}$ nm$^2$, against $m^2S=0.412$ nm$^2$, and can be dropped. Then $\sigma_m=m\sigma/\sqrt S$. Since $\delta k/k=-\delta m/m$,

$$\frac{\sigma_k}{k}=\frac{\sigma}{\sqrt S}=\frac{0.10}{\sqrt{10}}=3.2\%,\qquad \sigma_k=0.61.$$

For the intercept, let $\bar u$ be the mean error. Then $\delta b=-m\bar u-T\delta m$. The two terms are uncorrelated, because their covariance is proportional to $\sum_j\partial m/\partial t_j=0$. With $\mathrm{Var}(\bar u)=\sigma^2/n$,

$$\sigma_b=m\sigma\sqrt{\frac1n+\frac{T^2}{S}}=0.0203\sqrt{0.2+1.6}=0.027\ \mathrm{nm}.$$

This is 4.0% of $b$. The larger term under the root, 1.6, comes from extrapolating the line from the mean thickness to zero.

The parameters do not err independently. From $\delta k=-(k/m)\delta m$,

$$\mathrm{Cov}(k,b)=\frac{kT}{m}\mathrm{Var}(m)=\frac{kmT\sigma^2}{S}.$$

Division by $\sigma_k\sigma_b$ gives the correlation

$$\rho=\frac{T}{\sqrt{T^2+S/n}}=\frac{4}{\sqrt{18}}=0.94.$$

A fit that overestimates $k$ thus tends to overestimate the interlayer EOT as well. This matters when the line is used to predict a stack. At $t=T$ the prediction is $b+mT$, and its error is $\delta b+T\delta m=-m\bar u$, with standard deviation $0.0203/\sqrt5=0.009$ nm. That is a third of $\sigma_b$: the errors of slope and intercept largely cancel in the middle of the data.

The spread of thicknesses controls the precision of $k$. Five equally spaced films from 3 to 5 nm have $S=2.5$ nm$^2$. With the same $\sigma$ and the same number of films, $\sigma_k$ doubles to 1.2. As $S$ tends to zero the slope is no longer determined, and the first-order formulas fail well before $\sigma$ reaches $\sqrt S$: the relative systematic shift of $k$ derived below, $(n-2)\sigma^2/S$, already equals the relative spread $\sigma/\sqrt S$ at $\sigma/\sqrt S=1/(n-2)$, a third for five films.

**The systematic shift.** Errors of zero mean still bias the fit at second order. Suppose the true points lie on the line, and define

$$a=\frac1S\sum_jd_ju_j,\qquad \beta=\frac1S\sum_j(u_j-\bar u)^2.$$

The reported differences from the mean are $d_j+u_j-\bar u$. Their product sum with the EOT values is $mS(1+a)$, and their sum of squares is $S(1+2a+\beta)$. The fitted slope $\hat m$ and permittivity $\hat k$ obey

$$\frac{\hat m}{m}=\frac{1+a}{1+2a+\beta}\approx1-a-\beta+2a^2,$$
$$\frac{\hat k}{k}=\frac{1+2a+\beta}{1+a}\approx1+a+\beta-a^2.$$

Here $a$ is of first order in the errors and $\beta$ of second order. Their averages are $\langle a\rangle=0$, $\langle a^2\rangle=\sigma^2/S$ and $\langle\beta\rangle=(n-1)\sigma^2/S$. Hence

$$\frac{\langle\hat k\rangle-k}{k}\approx(n-2)\frac{\sigma^2}{S}=3\times0.001=0.3\%.$$

The fitted intercept is $\hat b=\bar E-\hat m(T+\bar u)$. The average of $a\bar u$ is proportional to $\sum_jd_j$ and vanishes, so

$$\langle\hat b\rangle-b\approx(n-3)\frac{mT\sigma^2}{S}=0.0016\ \mathrm{nm}.$$

The shifts are $+0.06$ in $k$ and $+0.0016$ nm in $b$, about a tenth and a seventeenth of the respective standard deviations. Averaging complete refits over Gaussian thickness errors gives the same shifts at this precision, and standard deviations of 0.61 and 0.027 nm.

### (e) Scatter, and the limits of the model

The residuals are $-0.006$, $+0.011$, $-0.012$, $+0.015$ and $-0.008$ nm. A thickness error $u_j$ acts on the fit, to leading order, like an EOT error $-mu_j$. Fitting two parameters removes two of the $n$ independent directions of this noise, so the expected sum of squared residuals is

$$(n-2)m^2\sigma^2=3(0.0203)^2=1.2\times10^{-3}\ \mathrm{nm^2}.$$

The data give $5.9\times10^{-4}$ nm$^2$, about half of this. With three degrees of freedom such a sum fluctuates strongly: for Gaussian errors its standard deviation is $\sqrt{2/3}=0.82$ of its mean. The scatter is thus compatible with $\sigma=0.10$ nm.

If $\sigma$ were unknown, the scatter itself would supply an estimate. Dividing the squared sum by $n-2$ and taking the root gives 0.014 nm. Used in place of $m\sigma$, this gives standard errors of 0.42 in $k$ and 0.019 nm in $b$. They must not be added in quadrature to 0.61 and 0.027 nm as if they were separate, because random thickness errors already contribute to the scatter. With $\sigma=0.10$ nm known independently, and the EOT readings taken as free of error, the result is

$$k=19.2\pm0.6,\qquad b=0.68\pm0.03\ \mathrm{nm}.$$

Offset and scale errors, being invisible in the scatter, must be stated separately.

**Comparison with real stacks.** A permittivity near 20 and an interlayer somewhat below 1 nm are roughly typical of hafnium oxide on silicon. Real stacks can break the assumptions by more than the random error:

- **Charge depth.** If the EOT has not been corrected, and the silicon charge lies at a rough depth of 1 nm, silicon of permittivity 11.7 adds $3.9\times1/11.7=0.33$ nm to $b$. This is twelve times $\sigma_b$. The slope is unaffected only if the depth is the same in all samples, which requires comparing them at the same charge in the silicon. At a common gate voltage the thicker stacks hold less charge and the charge lies deeper. A depth growing from 1.0 to about 1.15 nm across the series adds 0.05 nm of EOT over 4 nm of film, raises the slope by 0.0125, and would turn a true $k$ of 19.2 into a fitted $3.9/0.2155=18.1$.
- **Interlayer growth.** Suppose the interlayer EOT grows by 0.02 nm per nm of film. The slope is then $3.9/k+0.02$, and the true permittivity is $3.9/0.183=21.3$ instead of 19.2. The plot remains straight, so the fit gives no warning.
- **Thickness-dependent permittivity.** Suppose the films of 5 and 6 nm have a permittivity 10% higher than the others, as crystallisation might cause. Data without scatter, computed from the fitted parameters with this change, give $k=22.7$ and $b=0.76$ nm. This $k$ exceeds the permittivity of every film in the series, the highest being 21.1, because lowering the EOT at the thick end tilts the whole line. The largest residual is 0.041 nm, nearly three times the largest in the example. This fault could be noticed if the thickness errors are small, but random errors with $\sigma=0.10$ nm can hide it.

Leakage matters less for the values assumed here, provided the meter reports the parallel-equivalent capacitance, the imaginary part of the admittance divided by $\omega$. A conductance $G$ in parallel with $C$ has admittance $Y=G+i\omega C$ at angular frequency $\omega$. A small series resistance $R$, multiplied by the area, changes it to $Y/(1+RY)\approx Y-RY^2$. The imaginary part of $Y^2$ is $2G\omega C$, so the capacitance reads low by the fraction $2RG$. With $G=1$ S/cm$^2$ and $R=9\times10^{-4}$ ohm cm$^2$ this is 0.18%, and the EOT of the thinnest stack reads 0.002 nm too high. The estimate requires $RG$ and $\omega RC$ to be small, which holds at the assumed 100 kHz. A series-equivalent reading would not be safe: it exceeds $C$ by a fraction of about $(G/\omega C)^2$, here 25%, and would make the EOT of the thinnest stack read about 0.21 nm too low.

The measuring voltage also has a limit. With 1 V across the thinnest stack, whose fitted EOT is 1.086 nm, an SiO$_2$ interlayer carries $1\ \mathrm V/1.086\ \mathrm{nm}=9.2$ MV/cm, and the film $3.9/19.2$ of that, 1.9 MV/cm. The interlayer field is close to a rough SiO$_2$ breakdown field of 10 MV/cm, so for this stack a lower dielectric voltage is the safer choice. The remaining computed values are in the numerical output.

## Numbers as computed

```
Film thicknesses (nm): 2.0 3.0 4.0 5.0 6.0
EOT values (nm): 1.08 1.30 1.48 1.71 1.89
Mean thickness T = 4.000 nm; mean EOT = 1.4920 nm
S = 10.000 nm^2; sum d*EOT = 2.0300 nm^2
Slope m = 0.2030 (dimensionless)
Film permittivity k = 19.212 (dimensionless)
Interlayer EOT b = 0.6800 nm
Residuals (nm): -0.0060 +0.0110 -0.0120 +0.0150 -0.0080
Residual squared sum = 5.900e-04 nm^2
Residual scatter, n-2 degrees of freedom = 0.0140 nm
k standard error from scatter = 0.420
b standard error from scatter = 0.0188 nm
Interlayer thickness if its permittivity is 3.9 = 0.680 nm
Interlayer thickness if its permittivity is 5.0 = 0.872 nm
Common offset, reported minus true = 0.20 nm
  error of fitted b = -0.0406 nm; corrected b = 0.7206 nm
  corrected k = 19.212
Common scale error = 3.0 %
  corrected k = 18.652; corrected b = 0.6800 nm
  error of fitted k = +0.560
Single-film derivatives: t (nm), dk/dt (1/nm), db/dt (nm/nm)
  2.0  -3.786  -0.2006
  3.0  -2.025  -0.1262
  4.0  +0.114  -0.0358
  5.0  +1.779  +0.0346
  6.0  +3.918  +0.1250
Thickest film alone reported +0.20 nm further, complete refit:
  k = 20.025; b = 0.7052 nm
  linear estimate: k = 19.995; b = 0.7050 nm
Independent thickness error sigma = 0.10 nm
  equivalent EOT error m*sigma = 0.0203 nm
  sd of k = 0.608 (3.16 %)
  sd of b = 0.0272 nm (4.01 %)
  correlation of k and b = +0.943
  refit averages: sd k = 0.608, sd b = 0.0272 nm
  mean bias: k +0.0577, b +0.00162 nm
  sd of k for five films from 3 to 5 nm = 1.215
Charge depth 1.0 nm in Si: b rises by 0.333 nm
Interlayer growth 0.02 nm EOT per nm film: true k = 21.31
Permittivity 10 % higher in films of 5 and 6 nm:
  fitted k = 22.72; b = 0.765 nm; largest residual = 0.041 nm
Thinnest-stack capacitance = 3.197 uF/cm2
Leakage 1.0 S/cm2, series 9.0e-04 ohm cm2, 100 kHz:
  capacitance loss = 0.180 %; EOT shift = +0.0019 nm
Fields at 1 V, thinnest stack: interlayer 9.21 MV/cm, film 1.87 MV/cm
Rough SiO2 breakdown field = 10 MV/cm; interlayer ratio = 0.92
```
